# Conduction-Edge Shift of an Oxide from the Dudarev Correction: a program that tests the result

```python
"""Conduction-edge shift from the Dudarev +U correction.
Result under test: E_U = (U/2) Tr(n - n^2) per spin shifts a state with
d amplitudes c by U*(w/2 - c^dagger n c) to first order, w = |c|^2.
For n = 0.1 * identity, U = 4 eV, w = 0.7 the rise is 1.12 eV.
Symbols: U effective interaction (eV), n occupation per spin-orbital,
w d weight of a state, chi = -dn/dv response of n to a d-level shift v,
K rise of the d level per electron added to the d shell (eV)."""
import numpy as np
from scipy.optimize import brentq

# ---- General test: random complex Hamiltonian, five d orbitals ----
rng = np.random.default_rng(7)
size, n_d, n_filled = 9, 5, 3
a = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
ham = (a + a.conj().T) / 2
vecs = np.linalg.eigh(ham)[1]
d_part = vecs[:n_d, :]
occ = d_part[:, :n_filled] @ d_part[:, :n_filled].conj().T
c = d_part[:, n_filled]


def dudarev_energy(n, U):
    return U / 2 * np.trace(n - n @ n).real


def numerical_potential(n, U, h=1e-3):
    """Matrix V defined by dE = Tr(V dn), from central differences."""
    def slope(dn):
        return (dudarev_energy(n + h * dn, U)
                - dudarev_energy(n - h * dn, U)) / (2 * h)
    V = np.zeros_like(n)
    for i in range(len(n)):
        for j in range(i, len(n)):
            e = np.zeros_like(n)
            e[i, j] = 1
            if i == j:
                V[i, i] = slope(e)
            else:
                V[i, j] = (slope(e + e.T) + 1j * slope(1j * (e - e.T))) / 2
                V[j, i] = np.conj(V[i, j])
    return V


V_num = numerical_potential(occ, 1.0)
assert np.allclose(V_num, np.eye(n_d) / 2 - occ, atol=1e-9)
V_full = np.zeros_like(ham)
V_full[:n_d, :n_d] = V_num
step = 1e-4
edge_slope = (np.linalg.eigvalsh(ham + step * V_full)[n_filled]
              - np.linalg.eigvalsh(ham - step * V_full)[n_filled]) / (2 * step)
formula_slope = (np.vdot(c, c) / 2 - np.vdot(c, occ @ c)).real
added = np.outer(c, c.conj())
janak_slope = (dudarev_energy(occ + step * added, 1.0)
               - dudarev_energy(occ - step * added, 1.0)) / (2 * step)
assert abs(edge_slope - formula_slope) < 1e-6
assert abs(janak_slope - formula_slope) < 1e-9

# ---- Four-level oxide model, in the eigenbasis of the semilocal part ----
levels = np.array([-4.0, 0.0, 4.0, 8.0])
weights = np.array([0.08, 0.02, 0.70, 0.20])
VB, CB, SPIN_ORBITALS = 1, 2, 10


def spectrum(v, w):
    """Levels and d occupation when the d orbital is raised by v."""
    d = np.sqrt(w)
    e, x = np.linalg.eigh(np.diag(levels) + v * np.outer(d, d))
    return e, np.sum((d @ x[:, :2]) ** 2)


def self_consistent(U, K=0.0, w=weights):
    """Shifts of all levels and the final occupation."""
    n_start = w[:2].sum()

    def d_shift(n):
        return U * (0.5 - n) + SPIN_ORBITALS * K * (n - n_start)
    n = brentq(lambda x: spectrum(d_shift(x), w)[1] - x, 0, 1,
               xtol=1e-14, rtol=1e-14)
    return spectrum(d_shift(n), w)[0] - levels, n


U, n0 = 4.0, weights[:2].sum()
w_c, w_v = weights[CB], weights[VB]
v_d = U * (0.5 - n0)
rise_c, rise_v = v_d * w_c, v_d * w_v
chi = 2 * sum(weights[o] * weights[e] / (levels[e] - levels[o])
              for o in (0, 1) for e in (2, 3))
repulsion = v_d**2 * w_c * sum(weights[j] / (levels[CB] - levels[j])
                               for j in (0, 1, 3))
relaxation = U * w_c * chi * v_d

h = 0.01
plus, minus = self_consistent(h)[0], self_consistent(-h)[0]
slopes = (plus - minus) / (2 * h)
curvature = (plus[CB] + minus[CB]) / (2 * h**2)
assert abs(U * slopes[CB] - 1.12) < 1e-4
assert abs(U * slopes[CB] - rise_c) < 1e-4
assert abs(U * slopes[VB] - rise_v) < 1e-4
assert abs(curvature * U**2 - (repulsion + relaxation)) < 1e-4
chi_num = -(spectrum(1e-4, weights)[1] - spectrum(-1e-4, weights)[1]) / 2e-4
assert abs(chi_num - chi) < 1e-7
for K in (1.0, 2.0, 4.0):
    s = (self_consistent(h, K)[0] - self_consistent(-h, K)[0])[CB] / (2 * h)
    assert abs(U * s - rise_c / (1 + SPIN_ORBITALS * K * chi)) < 1e-4

# A nearly filled d shell must go down instead of up.
w_full = np.array([0.20, 0.70, 0.02, 0.08])
s_full = (self_consistent(h, w=w_full)[0]
          - self_consistent(-h, w=w_full)[0])[VB] / (2 * h)
assert s_full < 0 and abs(s_full - (0.5 - 0.9) * 0.7) < 1e-4


# ---- Neglected effects: exchange with 4f moment, spin-orbit, heat ----
def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)


def lowest_coupled(strength, j1, j2):
    """Lowest eigenvalue of strength * J1.J2."""
    dot = sum(np.kron(p, q) for p, q in
              zip(spin_matrices(j1), spin_matrices(j2)))
    return np.linalg.eigvalsh(strength * dot)[0]


J_fd, zeta, gap_slope = 0.1, 0.1, 0.5e-3
exchange = w_c * lowest_coupled(-2 * J_fd, 3.5, 0.5)
spin_orbit = w_c * lowest_coupled(-zeta, 1, 0.5)
assert abs(exchange + w_c * J_fd * 3.5) < 1e-12
assert abs(spin_orbit + w_c * zeta / 2) < 1e-12

gap0 = levels[CB] - levels[VB]
print(f"Effective U: {U:.1f} eV")
print(f"Occupation per d spin-orbital: {n0:.2f}")
print(f"Electrons in ten equal d spin-orbitals: {SPIN_ORBITALS*n0:.2f}")
print("Model levels (eV):", levels)
print("Their d weights:", weights)
print(f"Potential on the d orbital: {v_d:.3f} eV")
print(f"First-order conduction-edge rise: {rise_c:.3f} eV")
print(f"Same from diagonalization slope times U: {U*slopes[CB]:.5f} eV")
print(f"First-order valence-edge rise: {rise_v:.3f} eV")
print(f"First-order gap opening: {rise_c-rise_v:.3f} eV")
print(f"Gap before and after: {gap0:.2f}, {gap0+rise_c-rise_v:.3f} eV")
print(f"Response chi: {chi:.5f} per eV")
print(f"Second order, level repulsion: {repulsion:+.4f} eV")
print(f"Second order, fall of occupation: {relaxation:+.4f} eV")
print(f"First plus second order: {rise_c+repulsion+relaxation:.4f} eV")
print("Self-consistent model at full U:")
for K in (0.0, 1.0, 2.0, 4.0):
    shift, n = self_consistent(U, K)
    linear = rise_c / (1 + SPIN_ORBITALS * K * chi)
    print(f" K={K:.0f} eV/electron: edge rise {shift[CB]:.3f} eV, "
          f"gap opening {shift[CB]-shift[VB]:.3f} eV, n {n:.4f}, "
          f"linear estimate of rise {linear:.3f} eV")
print(f"Change of rise for d weight +0.1: {v_d*0.1:.3f} eV")
n_misread = n0 / SPIN_ORBITALS
print(f"Rise if 0.1 were the total d count: {U*(0.5-n_misread)*w_c:.3f} eV")
print(f"Rough 4f-5d exchange constant: {J_fd:.2f} eV")
print(f"Edge shift, aligned 4f moment (first order): {exchange:.3f} eV")
print(f"Rough 5d spin-orbit constant: {zeta:.2f} eV")
print(f"Edge shift, spin-orbit (first order): {spin_orbit:.3f} eV")
print(f"Rough thermal gap coefficient: {gap_slope*1e3:.1f} meV/K")
print(f"Gap change from 300 K to 400 K: {-gap_slope*(400-300):.3f} eV")
print(f"Filled-shell check, slope of edge with U: {s_full:.4f}")
print("tests ok")
```

Printed output:

```
Effective U: 4.0 eV
Occupation per d spin-orbital: 0.10
Electrons in ten equal d spin-orbitals: 1.00
Model levels (eV): [-4.  0.  4.  8.]
Their d weights: [0.08 0.02 0.7  0.2 ]
Potential on the d orbital: 1.600 eV
First-order conduction-edge rise: 1.120 eV
Same from diagonalization slope times U: 1.12000 eV
First-order valence-edge rise: 0.032 eV
First-order gap opening: 1.088 eV
Gap before and after: 4.00, 5.088 eV
Response chi: 0.02467 per eV
Second order, level repulsion: -0.0627 eV
Second order, fall of occupation: +0.1105 eV
First plus second order: 1.1678 eV
Self-consistent model at full U:
 K=0 eV/electron: edge rise 1.103 eV, gap opening 1.076 eV, n 0.0678, linear estimate of rise 1.120 eV
 K=1 eV/electron: edge rise 0.933 eV, gap opening 0.910 eV, n 0.0721, linear estimate of rise 0.898 eV
 K=2 eV/electron: edge rise 0.799 eV, gap opening 0.780 eV, n 0.0756, linear estimate of rise 0.750 eV
 K=4 eV/electron: edge rise 0.611 eV, gap opening 0.595 eV, n 0.0808, linear estimate of rise 0.564 eV
Change of rise for d weight +0.1: 0.160 eV
Rise if 0.1 were the total d count: 1.372 eV
Rough 4f-5d exchange constant: 0.10 eV
Edge shift, aligned 4f moment (first order): -0.245 eV
Rough 5d spin-orbit constant: 0.10 eV
Edge shift, spin-orbit (first order): -0.035 eV
Rough thermal gap coefficient: 0.5 meV/K
Gap change from 300 K to 400 K: -0.050 eV
Filled-shell check, slope of edge with U: -0.2800
tests ok
```
